\section*{Why a 50 Percent Duty Cycle Leaves Backreflection in Second-Order Gratings}

\section{Light that should leave upward, and light that comes back}

A guided wave runs along a thin film and enters a shallow rectangular grating whose period equals one wavelength of the guided light. The grating sends part of the light out of the film along its normal, and it can also send part of it back the way it came. In an emitter the second effect is a nuisance. A natural remedy is to make teeth and grooves equally wide, since the Fourier component that turns the forward wave directly into the backward wave is then zero.

The belief to be examined is that this choice eliminates backreflection. Its premise is correct. What fails is the step from ``no direct coupling'' to ``no coupling''. The forward wave can scatter into a wave travelling normal to the film, and the same grating component can scatter that wave into the backward guided mode.

\section{What equal teeth and grooves do achieve}

Consider a lossless planar guide, with $x$ normal to the film and $z$ along propagation. The electric field is parallel to the grooves (TE) and varies as $e^{-i\omega t}$. With $k_0=\omega/c$,
\begin{equation}
(\partial_x^2+\partial_z^2)E+k_0^2\,\varepsilon(x,z)E=0 .
\label{wave}
\end{equation}
The teeth have vertical walls, period $\Lambda=2\pi/K$ and width $D\Lambda$. Let $g(x)=1$ in the grating layer and zero elsewhere, let $\Delta\varepsilon$ be the permittivity difference between tooth and groove, and put $z=0$ at a tooth centre. Then
\begin{equation}
\varepsilon=\bar\varepsilon(x)+g(x)\sum_{m\ne0}\varepsilon_m e^{imKz},
\end{equation}
where $\bar\varepsilon$ is the average over $z$ and
\begin{equation}
\varepsilon_m=\frac{\Delta\varepsilon}{\Lambda}\int_{-D\Lambda/2}^{D\Lambda/2}e^{-imKz}dz
=\Delta\varepsilon\,\frac{\sin(\pi mD)}{\pi m}.
\label{fourier}
\end{equation}

The averaged guide has a mode $\varphi(x)$ with $(\partial_x^2+k_0^2\bar\varepsilon)\varphi=\beta^2\varphi$ and $\int\varphi^2dx=1$. At the second-order Bragg condition $K\approx\beta$. Turning $e^{i\beta z}$ into $e^{-i\beta z}$ requires a change of wavenumber by $-2K$, which in a single scattering only $\varepsilon_{-2}=\varepsilon_2$ supplies. At $D=1/2$, $\varepsilon_2=\Delta\varepsilon\sin\pi/(2\pi)=0$. To first order in the contrast the belief is therefore right.

At the same duty cycle, however, $\varepsilon_1=\Delta\varepsilon/\pi$ has its largest value for given $\Delta\varepsilon$. Two changes by $-K$ also add up to $-2K$.

\section{Coupling at second order}

Write the field as $E=\sum_nE_n(x,z)e^{inKz}$ with slowly varying $E_n$. The two large harmonics are $E_1=R(z)\varphi$ and $E_{-1}=S(z)\varphi$. Collecting the terms of (\ref{wave}) proportional to $e^{inKz}$, and dropping $\partial_z^2E_n$, gives
\begin{equation}
(\partial_x^2+k_0^2\bar\varepsilon-n^2K^2)E_n+2inK\,\partial_zE_n
+k_0^2g\sum_{m\ne n}\varepsilon_{n-m}E_m=0 .
\label{harmonic}
\end{equation}

For $n\ne\pm1$ the harmonic is small and follows its source locally, so its $z$ derivative is dropped too. To lowest order its sources are $R$ and $S$ alone. Define
\begin{equation}
G_n=-(\partial_x^2+k_0^2\bar\varepsilon-n^2K^2)^{-1}
\end{equation}
with outgoing or decaying waves outside the film. Then
\begin{equation}
E_n=k_0^2\,G_n\,g\,(\varepsilon_{n-1}R+\varepsilon_{n+1}S)\varphi .
\label{driven}
\end{equation}

Now take $n=1$ in (\ref{harmonic}), multiply by $\varphi$ and integrate over $x$. The first term gives $(\beta^2-K^2)R$, so
\begin{equation}
2iKR'+(\beta^2-K^2)R+k_0^2\varepsilon_2\langle\varphi g\varphi\rangle S
+k_0^2\sum_{n\ne\pm1}\varepsilon_{1-n}\langle\varphi gE_n\rangle=0 ,
\end{equation}
where brackets denote integration over $x$. Insert (\ref{driven}), use $\varepsilon_{1-n}=\varepsilon_{n-1}$, and divide by $2iK$, remembering that $-1/(2iK)=i/(2K)$. For $n=-1$ the derivative term has the opposite sign. The result is
\begin{align}
R'&=i[(\delta+a)R+bS],\nonumber\\
S'&=-i[(\delta+a)S+bR],
\label{cmt}
\end{align}
with $\delta=(\beta^2-K^2)/(2K)\approx\beta-K$ and
\begin{align}
b&=\frac{k_0^2}{2K}\varepsilon_2\langle\varphi g\varphi\rangle
+\frac{k_0^4}{2K}\sum_{n\ne\pm1}\varepsilon_{n-1}\varepsilon_{n+1}
\langle\varphi gG_ng\varphi\rangle,\label{b}\\
a&=\frac{k_0^4}{2K}\sum_{n\ne\pm1}\varepsilon_{n-1}^2
\langle\varphi gG_ng\varphi\rangle .\label{a}
\end{align}
The non-guided parts of $E_{\pm1}$ have been left out. They would add a term in $\varepsilon_2^2$ to $a$, which vanishes at $D=1/2$, and nothing to $b$ at this order.

At $D=1/2$ the first term of $b$ is zero, but the term $n=0$ contains $\varepsilon_{-1}\varepsilon_1=\varepsilon_1^2>0$. This is the path through the wave normal to the film.

It is not the whole second-order coupling. The harmonics $n=\pm2,\pm4,\dots$ do not radiate, yet they carry products such as $\varepsilon_1\varepsilon_3$. From (\ref{fourier}) at $D=1/2$, $\varepsilon_3=-\varepsilon_1/3$, and successive odd coefficients keep alternating in sign. In the example below $2K$ exceeds $k_0$ times every refractive index present, so $G_n$ is a positive operator for $|n|\ge2$. The evanescent part of $b$ is then real and negative.

\section{Why the radiative part cannot be tuned away}

Since $\beta$ exceeds the wavenumber of light in either cladding, only $n=0$ radiates, and $G_0$ is the only complex operator in (\ref{b}) and (\ref{a}). It enters both with the same factor $\varepsilon_1^2$. Hence
\begin{equation}
\operatorname{Im}a=\operatorname{Im}b\equiv\gamma .
\label{equal}
\end{equation}

To see what $\gamma$ measures, set $R=1$, $S=0$. The normal wave obeys $E_0''+k_0^2\bar\varepsilon E_0=-k_0^2\varepsilon_1g\varphi$, with primes here denoting $x$ derivatives. Multiply by $E_0^*$, take the imaginary part and integrate from substrate to air. The left side becomes the outward flux $F$, the sum of $|\operatorname{Im}(E_0^*E_0')|$ on the two sides, and
\begin{equation}
F=k_0^2\varepsilon_1\langle\varphi g\operatorname{Im}E_0\rangle=2K\gamma .
\end{equation}
In the same units the guided wave carries $K|R|^2$, so a single travelling wave loses power at the rate $2\gamma$ and amplitude at the rate $\gamma$.

With both waves present, (\ref{cmt}) gives
\begin{equation}
\frac{d}{dz}\left(|R|^2-|S|^2\right)=-2\gamma|R+S|^2 .
\label{energy}
\end{equation}
The terms $|R|^2$ and $|S|^2$ on the right come from $\operatorname{Im}a$, and the cross term $2\operatorname{Re}(R^*S)$ comes from $\operatorname{Im}b$. This is the physical content of (\ref{equal}): the forward and backward waves radiate into the same plane waves, so their emissions interfere, and the energy balance can contain that interference only if the two waves are coupled. For $R=S$ the emission is twice the sum of the separate emissions; for $R=-S$ it vanishes.

Changing $D$ adds a real direct term to $b$. It can cancel the real part but not the imaginary part, so at this order
\begin{equation}
|b|\ge\gamma .
\label{bound}
\end{equation}
The way out is $\gamma=0$, which requires the far field of $E_0$ to vanish in both air and substrate. The grating then no longer emits along the normal. The argument also uses teeth that are mirror-symmetric in $z$. With slanted or blazed teeth, $R$ and $S$ drive different source profiles across the layer, and (\ref{equal}) no longer follows.

\section{Reflection from a finite grating}

Let light enter at $z=0$ with $R(0)=1$, and let nothing enter from the far end, $S(L)=0$. With $\sigma=\delta+a$, the matrix of (\ref{cmt}) is
\begin{equation}
M=i\begin{pmatrix}\sigma&b\\-b&-\sigma\end{pmatrix},\qquad
M^2=-q^2\,\mathbb 1,\qquad q^2=\sigma^2-b^2 .
\end{equation}
Therefore $e^{ML}=\cos qL+M\sin(qL)/q$. Its second row, with $S(0)=r$ and $S(L)=0$, reads
\begin{equation}
0=-ib\,\frac{\sin qL}{q}+\left(\cos qL-i\sigma\frac{\sin qL}{q}\right)r ,
\end{equation}
so that
\begin{equation}
r=\frac{ib\sin qL}{q\cos qL-i\sigma\sin qL}.
\label{r}
\end{equation}

\subsection{The best duty cycle, on resonance}

Suppose $D$ has been tuned so that $b=i\gamma$, and choose $\delta=-\operatorname{Re}a$, so that $\sigma=i\gamma$ as well. Equations (\ref{cmt}) become $R'=-\gamma(R+S)$ and $S'=\gamma(R+S)$. Their sum shows that $R+S$ is a constant, $C$. Hence $R=1-\gamma Cz$ and $S=-\gamma C(L-z)$. Adding these gives $C=1-\gamma CL$, or $C=1/(1+\gamma L)$, and
\begin{equation}
|r|^2=\left(\frac{\gamma L}{1+\gamma L}\right)^2,\qquad
|t|^2=\frac{1}{(1+\gamma L)^2}.
\label{closed}
\end{equation}
The radiated fraction is the remainder, $2\gamma L/(1+\gamma L)^2$. For $\gamma L\ll1$ it is about $2\gamma L$ while the reflectance is only $(\gamma L)^2$, which is why a weak grating can seem free of backreflection. The radiated fraction peaks at one half, for $\gamma L=1$, where a quarter of the power is reflected. In a longer grating $C$ tends to zero: the field approaches the dark combination $R=-S$, and within these equations the reflectance tends to one.

Equation (\ref{closed}) depends on $\gamma L$ alone. A shallower grating made longer to keep the same $\gamma L$ therefore has the same reflectance at this operating point.

\subsection{Away from resonance}

If $|\sigma|\gg|b|$, then $q\approx\sigma-b^2/(2\sigma)$. As long as the accumulated difference $|b^2L/(2\sigma)|$ is also small, $q$ can be replaced by $\sigma$, and (\ref{r}) reduces to
\begin{equation}
r\approx\frac{ib}{\sigma}\sin(\sigma L)\,e^{i\sigma L}
=\frac{b}{2\sigma}\left(e^{2i\sigma L}-1\right).
\label{detuned}
\end{equation}
The reflectance falls as $|b/\sigma|^2$. The emitted beam then leaves at a small angle to the normal, because the zeroth harmonic follows $R$ and carries the wavenumber $\operatorname{Re}q\approx\delta+\operatorname{Re}a$ along $z$, the detuning from the shifted resonance rather than $\beta-K$ itself. Detuning suppresses the effect of $b$ without removing $b$.

\section{A gallium nitride film on sapphire}

Take an air-clad GaN film on sapphire at 1550 nm, with rough indices 2.3 and 1.75. The film is 600 nm thick and its grooves are 60 nm deep. Then $\Delta\varepsilon=2.3^2-1=4.29$ and, at $D=1/2$, $\varepsilon_1=4.29/\pi=1.37$. The averaged guide has mode index 2.118, so the resonant period is $1550/2.118\approx732$ nm.

The mode and the operators $G_n$ were computed by finite differences on a 20 nm grid across the film, with absorbing layers at the outer ends. The parts of $b$ at $D=1/2$, in cm$^{-1}$, are
\begin{equation}
b=\underbrace{0}_{\text{direct}}
+\underbrace{(1.2+28.6i)}_{\text{radiating}}
+\underbrace{(-7.5)}_{\text{evanescent}}
=-6.4+28.6i .
\label{numbers}
\end{equation}
Halving the grid step changes $b$ by 1.1\%. The small real parts are the least converged: in the limit of zero step the radiating part tends to $0.57+28.5i$, the evanescent part to $-7.34$ and the total to $-6.77+28.5i$, so real parts quoted on this grid are uncertain by about 0.5 cm$^{-1}$. The radiating wave supplies the whole imaginary part, while the real part comes mostly from the evanescent harmonics. The power loss rate is $2\gamma=57$ cm$^{-1}$, and 30\% of the emission goes upward.

These values rest on second-order perturbation theory. A separate calculation avoids both that theory and the Fourier series: it joins the actual tooth and groove sections by matching all their transverse modes on the same grid, for 128 periods at $K=\beta$. Its guided reflection and transmission amplitudes $r$ and $t$ determine $b$ and $\sigma$. The first row of $e^{ML}$ gives $t=(\cos qL-i\sigma\sin(qL)/q)^{-1}$, since $\det e^{ML}=1$, and it follows that
\begin{equation}
\cos qL=\frac{1+t^2-r^2}{2t},\qquad b=\frac{r}{it}\,\frac{q}{\sin qL}.
\end{equation}
The result is $b=-6.8+29.0i$ cm$^{-1}$. This value carries the error of the grid and the effect of the two ends; for an infinite grating at zero step it becomes $-7.4+28.6i$ cm$^{-1}$. Formula (\ref{b}) is off by 2.1\% of $|b|$; with its radiating part alone it would be off by 27\%. The same calculation gives $\operatorname{Im}a=29.0$ cm$^{-1}$, in agreement with (\ref{equal}).

\subsection{Counting the scatterings}

The number of scatterings shows in how $b$ responds to contrast. Keep the averaged guide and the period fixed, and move the tooth and groove permittivities halfway toward their average. One scattering should halve $b$, and two should quarter it. In the section-by-section calculation $|b|$ falls by a factor 4.05 at $D=1/2$, and by 2.05 at $D=1/4$, where direct coupling dominates.

The ratio at $D=1/2$ need not be exactly 4. Each scattering there changes $n$ by an odd number, so an odd number of scatterings cannot produce the even total $-2$, and the next correction is of fourth order. The ends of the finite grating can also affect the extracted $b$, so the small excess over 4 does not by itself measure that correction.

\subsection{How much the 50 percent choice gains}

At $D=1/4$ the section-by-section calculation gives $b=139+14i$ cm$^{-1}$, with magnitude 139 cm$^{-1}$ against 29.8 cm$^{-1}$ at $D=1/2$. Equal teeth and grooves thus reduce the coupling by a factor of 4.7 here. That is a real gain, but not elimination. The formula at $D=1/4$ gives $138+12i$ cm$^{-1}$. It misses by 1.7\% of $|b|$, but by 15\% of the small imaginary part, so its accuracy there should not be judged from the magnitude alone.

For a grating of 512 periods, $L=375\ \mu$m, take $D=1/2$ and $\delta=-\operatorname{Re}a$. Then $\sigma L=i\gamma L=1.07i$ and $bL=-0.24+1.07i$, so $(qL)^2=-0.06+0.51i$. This gives $\cos qL=1.02-0.26i$ and $\sin(qL)/(qL)=1.01-0.09i$. In (\ref{r}), divided through by $q$, the numerator has magnitude 1.11 and the denominator 2.13. Hence
\begin{equation}
|r|^2=(1.11/2.13)^2\approx0.27 .
\end{equation}
The section-by-section calculation gives 0.28, with 0.22 transmitted and the remaining 0.51 lost from the guided mode. Direct coupling alone would have predicted zero reflection. At $D=1/4$, with the same number of periods and $\delta$ chosen by the same rule, the reflectance is about 0.8.

Moving $\delta$ by $2|b|$ to either side lowers the reflectance at $D=1/2$ to about 0.05. Equation (\ref{detuned}) is only rough here, since $|\sigma|\approx2.2|b|$ and $|b^2L/(2\sigma)|\approx0.25$, but it accounts for the size: $|b/2\sigma|^2=1/[4(4+\gamma^2/|b|^2)]\approx0.05$, while $|e^{2i\sigma L}|=e^{-2\gamma L}\approx0.12$ makes the remaining factor close to one. With the group index 2.35, computed without material dispersion, this detuning corresponds to a wavelength change of about 0.95 nm.

\subsection{Tuning the duty cycle}

Near $D=1/2$, $\varepsilon_2\approx-\Delta\varepsilon(D-1/2)$. Widening or narrowing a tooth by 5 nm changes $D$ by $5/732=0.0068$ and adds a direct term of magnitude 6.7 cm$^{-1}$, or about 980 cm$^{-1}$ per unit of $D$. Cancelling $\operatorname{Re}b=-6.4$ cm$^{-1}$ therefore needs a reduction of $D$ by $6.4/980=0.0065$. Solving for the zero of $\operatorname{Re}b$ on this grid gives $D=0.4936$. The last digit is not converged: at zero step the formula gives 0.4932, and higher orders move the zero to about 0.4926.

At that duty cycle the section-by-section calculation finds $b=-0.4+29.0i$ cm$^{-1}$. The real part has nearly gone and the imaginary part is untouched. Moving $D$ away by 0.03 in either direction raises $|b|$ to between about 40 and 42 cm$^{-1}$. For 256 periods, $\gamma L=0.533$, and (\ref{closed}) gives
\begin{equation}
|r|^2=\left(\frac{0.533}{1.533}\right)^2=0.121,\qquad |t|^2=\frac{1}{1.533^2}=0.425 ,
\end{equation}
against 0.124 and 0.419 from the section-by-section calculation.

\section{What a fabricated grating changes}

The example assumes a film of infinite width, vertical walls and perfect dimensions. If the $c$ axes of both GaN and sapphire are normal to the film, the planar TE field sees only the ordinary indices, so birefringence does not enter. Fabrication does. A 5 nm error in tooth width shifts $\operatorname{Re}b$ by as much as its whole value, yet $|b|$ stays between about 28 and 32 cm$^{-1}$, because the imaginary part dominates. That part is itself sensitive to the etch: a 5 nm error in groove depth, at fixed total thickness, changes $\gamma$ by about 16\%. Teeth that narrow upward, with walls tilted by $10^\circ$ and the correct width at half depth, add a direct term of roughly $-2$ cm$^{-1}$. A rough propagation loss of 5 dB/cm is an amplitude rate of 0.58 cm$^{-1}$, some 2\% of $\gamma$.

The resonance position is more sensitive. With a rough thermo-optic coefficient of $6\times10^{-5}$ K$^{-1}$, heating by 50 K shifts it by 1.9 nm through the GaN index alone, twice the detuning considered above. Thermal expansion and the rising index of sapphire add to this shift. Confinement to a width of 10 $\mu$m, estimated with hard side walls, shifts it by 0.9 nm the other way, towards shorter wavelengths. Such shifts can carry a device off resonance and make its backreflection small at one temperature and large at another. Low reflection at a single operating point is therefore no evidence that the duty cycle has removed the coupling.

For TE light in a planar film, with teeth uniform across its width and mirror-symmetric in $z$, emission along the normal, and within second order, the useful design statement is (\ref{bound}): a duty cycle near one half can bring the backward coupling down to the radiation rate, but not below it.
